# Source exhaustion and the ballistic on-current of a two-dimensional source: test program

```python
"""Source exhaustion in a ballistic transistor with a 2D source.

Result under test: carriers entering from an equilibrium source of sheet
density n_s carry at most J_max = J0 F_1/2(eta), per unit width, where
J0 = (q N kT/2) sqrt(2 kT/(pi m)), N = g m/(2 pi hbar^2), eta = mu/kT.
The source band bottom is the energy zero; U is the channel barrier top.
With a saturated drain the current stops rising at U = 0, where the
barrier-top density is n_s/2.  C is the gate capacitance per area,
without the density-of-states (quantum) capacitance of the channel.
F_j are Fermi integrals normalized to exp(eta) for very negative eta.
SI units are used inside; 1 A/m equals 1 uA/um.  Roots are sought in
units of kT, because joule values lie below the solver's tolerance.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

q, hbar, kB = const.e, const.hbar, const.k
pi = np.pi

# Rough typical values for a thin-body In0.53Ga0.47As transistor
mass = 0.05 * const.m_e
g = 2
T = 300.0
body = 7e-9
doping = 6e24
cet = 1.2e-9
drain_bias = 0.5
J_off = 0.1
kT = kB * T
N = g * mass / (2 * pi * hbar**2)
n_s = doping * body
C = 3.9 * const.epsilon_0 / cet

u_grid = np.arange(0, 12.0001, 0.02)
u_weight = np.full(u_grid.size, 0.02)
u_weight[0] = 0.01


def fermi_half(eta):
    x = np.asarray(eta, float)[..., None] - u_grid**2
    return 4 / np.sqrt(pi) * (expit(x) * u_grid**2) @ u_weight


def fermi_minus_half(eta):
    x = np.asarray(eta, float)[..., None] - u_grid**2
    return 2 / np.sqrt(pi) * expit(x) @ u_weight


for test_eta in (-5.0, 1.0, 8.0):
    for order, func in ((1.5, fermi_half), (0.5, fermi_minus_half)):
        ref = float(mp.re(-mp.polylog(order, -mp.exp(test_eta))))
        assert abs(func(test_eta) / ref - 1) < 1e-8


def flux_unit(temp):
    e = kB * temp
    return q * N * e / 2 * np.sqrt(2 * e / (pi * mass))


def reduced_level(density, temp):
    x = density / (N * kB * temp)
    return x + np.log(-np.expm1(-x))


def forward_flux(density, temp):
    return flux_unit(temp) * fermi_half(reduced_level(density, temp))


J0 = flux_unit(T)
eta = float(reduced_level(n_s, T))
mu = eta * kT
J_max = float(forward_flux(n_s, T))

leg_x, leg_w = np.polynomial.legendre.leggauss(240)


def interval(upper):
    return upper * (leg_x + 1) / 2, upper * leg_w / 2


# Direct count of source states that reach the channel
def state_count(U):
    k_max = np.sqrt(2 * mass * (mu + 32 * kT)) / hbar
    k_bar = np.sqrt(2 * mass * max(U, 0.0)) / hbar
    s, ws = interval(np.sqrt(k_max - k_bar))
    ky, wy = interval(k_max)
    kx = k_bar + s**2
    energy = hbar**2 * (kx[:, None]**2 + ky**2) / (2 * mass)
    occupied = expit((mu - energy) / kT) @ wy
    vx = hbar * kx / mass
    v_top = np.sqrt(vx**2 - 2 * U / mass)
    common = g / (4 * pi**2) * 2 * occupied * 2 * s * ws
    return q * np.sum(common * vx), np.sum(common * vx / v_top)


# Derived barrier-top density, including a channel below the source
def top_density(U):
    if U >= 0:
        return N * kT / 2 * np.logaddexp(0, eta - U / kT)
    u, w = interval(np.sqrt(eta + 35))
    kernel = 2 * u * fermi_minus_half(eta - u**2)
    total = np.sum(w * kernel / np.sqrt(u**2 - U / kT))
    return N * kT / (2 * np.sqrt(pi)) * total


def classical_flux(U):
    return J0 * float(fermi_half(eta - max(U, 0.0) / kT))


for U_eV in (0.0, 0.08, -0.05, -0.2):
    counted_J, counted_n = state_count(U_eV * q)
    assert abs(counted_J / classical_flux(U_eV * q) - 1) < 1e-5
    assert abs(counted_n / top_density(U_eV * q) - 1) < 1e-5
assert abs(state_count(0.0)[1] / (n_s / 2) - 1) < 1e-5

v_F = hbar * np.sqrt(4 * pi * n_s / g) / mass
J_cold = 2 * q * n_s * v_F / (3 * pi)
assert abs(forward_flux(n_s, 30.0) / J_cold - 1) < 1e-3

# Gate swing measured from the specified off-current
eta_off = brentq(lambda x: J0 * fermi_half(x) - J_off, -30, 2)
U_off = (eta - eta_off) * kT
n_off = top_density(U_off)


def gate_swing(U):
    return (U_off - U) / q + q * (top_density(U) - n_off) / C


V_star = gate_swing(0.0)


def barrier_at(V):
    return kT * brentq(lambda y: gate_swing(y * kT) - V,
                       0.0, U_off / kT + 40)


def transconductance(U):
    x = eta - U / kT
    C_Q = q**2 * N / 2 * expit(x)
    return q * J0 / kT * float(fermi_minus_half(x)) / (1 + C_Q / C)


V_test, step = V_star - 0.05, 1e-4
slope = (classical_flux(barrier_at(V_test + step))
         - classical_flux(barrier_at(V_test - step))) / (2 * step)
assert abs(slope / transconductance(barrier_at(V_test)) - 1) < 1e-4
gm_edge = transconductance(0.0)

# Small fall of the channel below the source, and the resulting fold
d_small = 1e-3
loss = n_s / 2 - state_count(-d_small * kT)[1]
loss_law = N * kT * float(fermi_minus_half(eta)) * np.sqrt(d_small / pi)
assert abs(loss / loss_law - 1) < 0.05
fold = minimize_scalar(lambda d: gate_swing(-d * kT),
                       bounds=(0.01, 10), method="bounded")
V_fold = fold.fun
assert V_fold < V_star
d_return = brentq(lambda d: gate_swing(-d * kT) - V_star, fold.x, 60)


def counted_swing(U):
    return (U_off - U) / q + q * (state_count(U)[1] - n_off) / C


U_past = kT * brentq(lambda y: counted_swing(y * kT) - V_star - 0.05,
                     -60, -d_return)
J_past = state_count(U_past)[0]
assert abs(J_past / J_max - 1) < 1e-5


# Source density that postpones exhaustion to a chosen gate swing
def needed_density(V):
    def miss(x):
        n_top = N * kT / 2 * np.logaddexp(0, x)
        return kT * (x - eta_off) / q + q * (n_top - n_off) / C - V
    return N * kT * np.logaddexp(0, brentq(miss, -5, 60))


def density_estimate(V):
    top = q * V - kT * np.log(J0 / J_off)
    return N * top / (1 + q**2 * N / (2 * C))


swings = (0.4, 0.5, 0.6)
for V in swings:
    assert abs(density_estimate(V) / needed_density(V) - 1) < 0.03

# Wave transmission through a smooth barrier; x in nm, energies in eV
wave = 2 * mass * q / hbar**2 * 1e-18
dx, edge, gate_length = 0.1, 4.0, 20.0
x_mid = np.arange(-40, 70, dx) + dx / 2
rise = (1 + np.tanh(x_mid / edge)) / 2
fall = (1 + np.tanh((x_mid - gate_length) / edge)) / 2
root_e, root_w = interval(np.sqrt(eta + 30))
E_x = root_e**2 * kT / q
k_source = np.sqrt(wave * E_x)
k_drain = np.sqrt(wave * (E_x + drain_bias))


def transmission(profile):
    psi = np.ones(E_x.size, complex)
    slope_psi = 1j * k_drain
    for V in profile[::-1]:
        k = np.sqrt(wave * (E_x - V) + 0j)
        c, s = np.cos(k * dx), np.sin(k * dx)
        psi, slope_psi = (psi * c - slope_psi * s / k,
                          psi * k * s + slope_psi * c)
    incident = (psi + slope_psi / (1j * k_source)) / 2
    return k_drain / k_source / np.abs(incident)**2


a = edge / 2
reflection = (np.sinh(pi * a * (k_source - k_drain))
              / np.sinh(pi * a * (k_source + k_drain)))**2
step_T = transmission(-drain_bias * fall)
assert np.max(np.abs(step_T - 1 + reflection)) < 2e-3


def wave_current(U_eV):
    profile = U_eV * rise - (U_eV + drain_bias) * fall
    supply = (fermi_minus_half(eta - root_e**2)
              - fermi_minus_half(eta - root_e**2 - q * drain_bias / kT))
    J = J0 * np.sum(root_w * 2 * root_e * transmission(profile) * supply)
    return J, max(profile.max(), 0.0)


wave_U = (0.1, 0.0, -0.1, -0.2)
wave_J = [wave_current(U)[0] for U in wave_U]
J_wave_off, top_off = wave_current(U_off / q)
assert max(wave_J + [J_wave_off]) < J_max
assert abs(wave_J[3] - wave_J[1]) < 0.05 * J_max
assert wave_J[1] - wave_J[0] > 5 * abs(wave_J[3] - wave_J[1])
tunnel_ratio = J_wave_off / classical_flux(top_off * q)


# Forward half-plane with nonparabolic band or drifting distribution
def half_plane(level, alpha=0.0, shift=0.0):
    k_max = 2 * np.sqrt(2 * mass * (mu + 32 * kT)) / hbar
    k, w = interval(k_max)
    kx, ky = k[:, None], k[None, :]

    def root(kx_value):
        e = hbar**2 * (kx_value**2 + ky**2) / (2 * mass)
        return e, np.sqrt(1 + 4 * alpha * e)
    e_shift, r_shift = root(kx - shift)
    energy = 2 * e_shift / (1 + r_shift)
    f = expit((level - energy) / kT)
    vx = hbar * kx / mass / root(kx)[1]
    factor = g / (4 * pi**2) * 2
    return q * factor * (w @ (f * vx) @ w), factor * (w @ f @ w)


alpha = 1.0 / q
mu_np = kT * brentq(
    lambda y: 2 * half_plane(y * kT, alpha)[1] / n_s - 1, 0.0, eta + 1)
J_np = half_plane(mu_np, alpha)[0]
ky, wy = interval(2 * np.sqrt(2 * mass * (mu + 32 * kT)) / hbar)
e_y = hbar**2 * ky**2 / (2 * mass)
E_y = 2 * e_y / (1 + np.sqrt(1 + 4 * alpha * e_y))
J_modes = (q * g / (4 * pi**2 * hbar) * 2 * kT
           * np.sum(wy * np.logaddexp(0, (mu_np - E_y) / kT)))
assert abs(J_np / J_modes - 1) < 1e-4

v_drift = J_max / (q * n_s)
J_drift = half_plane(mu, shift=mass * v_drift / hbar)[0]
J_float = float(forward_flux(2 * n_s, T))
assert J_drift > J_max and J_float > J_max

# Other neglected effects, with rough material inputs
E_ground = (hbar * pi / body)**2 / (2 * mass)
second = N * kT * np.logaddexp(0, (mu - 3 * E_ground) / kT) / n_s
L_bulk, L_mass, L_g, gap_bulk = 0.5, 0.25, 8, 0.75
L_offset = L_bulk * q - E_ground
N_L = L_g * L_mass * const.m_e / (2 * pi * hbar**2)
L_part = N_L * kT * np.logaddexp(0, (mu - L_offset) / kT) / n_s
mobility, lead = 0.2, 20e-9
lead_drop = J_max * lead / (q * n_s * mobility)
gate_control = 0.85
V_weak = U_off / q / gate_control + q * (n_s / 2 - n_off) / C
return_part = J0 * float(fermi_half(eta - q * drain_bias / kT)) / J_max
J_hot = float(forward_flux(n_s, 400.0))
gap = gap_bulk + E_ground / q
band_window = (U_off / q - gap) - (mu / q - drain_bias)
field = q * n_s / 2 / (3.9 * const.epsilon_0)


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Mass (rough)", mass / const.m_e, "m0")
show("Temperature", T, "K")
show("Body thickness", body * 1e9, "nm")
show("Source doping", doping * 1e-6, "cm^-3")
show("Capacitance-equivalent thickness", cet * 1e9, "nm")
show("Drain bias", drain_bias, "V")
show("Off-current", J_off * 1e3, "nA/um")
show("Source density n_s", n_s * 1e-4, "cm^-2")
show("Density of states N", N * q * 1e-4, "cm^-2/eV")
show("Thermal energy kT", kT / q, "eV")
show("Fermi level above source bottom", mu / q, "eV")
show("Reduced Fermi level eta", eta)
show("Flux unit J0", J0 * 1e-3, "mA/um")
show("F_1/2(eta)", float(fermi_half(eta)))
show("F_-1/2(eta)", float(fermi_minus_half(eta)))
show("Bound J_max", J_max * 1e-3, "mA/um")
show("Zero-temperature bound", J_cold * 1e-3, "mA/um")
show("Fermi velocity", v_F * 100, "cm/s")
show("J_max/(q n_s)", v_drift * 100, "cm/s")
show("Gate capacitance C", C * 100, "uF/cm^2")
show("Off-state barrier U_off", U_off / q, "eV")
show("Charge term q(n_s/2-n_off)/C", q * (n_s / 2 - n_off) / C, "V")
show("Exhaustion swing V*", V_star, "V")
show("Transconductance just below V*", gm_edge * 1e-3, "mS/um")
for below in (0.10, 0.05):
    J_here = classical_flux(barrier_at(V_star - below))
    show(f"Current at V*-{below:.2f} V", J_here * 1e-3, "mA/um")
show("Current at V*+0.05 V", J_past * 1e-3, "mA/um")
show("Channel below source at V*+0.05 V", -U_past / q, "eV")
show("Lower fold voltage", V_fold, "V")
show("Fold width", (V_star - V_fold) * 1e3, "mV")
show("Channel drop on other branch at V*", d_return * kT / q, "eV")
for V in swings:
    print(f"n_s for {V:.1f} V swing: {needed_density(V)*1e-4:.3e}; "
          f"estimate {density_estimate(V)*1e-4:.3e} cm^-2")
show("Wave model gate length", gate_length, "nm")
show("Wave model edge length", edge, "nm")
for U, J in zip(wave_U, wave_J):
    show(f"Wave J/J_max, U={U:+.1f} eV", J / J_max, form=".4f")
show("Off-state wave/classical current", tunnel_ratio)
show("Nonparabolic J/J_max (1/eV from subband bottom, rough)", J_np / J_max)
show("Second-subband density/n_s (parabolic, hard walls)", second)
show("Bulk L-valley offset (rough)", L_bulk, "eV")
show("L-valley mass (rough)", L_mass, "m0")
show("L-valley spin-valley degeneracy", L_g)
show("L-valley density/n_s (rough, parabolic Gamma band)", L_part)
show("Drifting-source forward flux/J_max", J_drift / J_max)
show("Floating-source flux/J_max (parabolic, no L valleys)", J_float / J_max)
show("Source mobility (rough)", mobility * 1e4, "cm2/Vs")
show("Voltage drop if 20 nm source were diffusive", lead_drop * 1e3, "mV")
show(f"V* with gate control {gate_control}", V_weak, "V")
show("Drain return flux/J_max at U=0", return_part)
show("J_max at 400 K/J_max at 300 K", J_hot / J_max)
show("Bulk gap (rough)", gap_bulk, "eV")
show("Confined gap (rough)", gap, "eV")
show("Off-state channel valence edge minus drain Fermi level", band_window, "eV")
show("SiO2-equivalent field at V*", field * 1e-8, "MV/cm")
print("all good")
```

Output:

```
Mass (rough): 0.05 m0
Temperature: 300 K
Body thickness: 7 nm
Source doping: 6e+18 cm^-3
Capacitance-equivalent thickness: 1.2 nm
Drain bias: 0.5 V
Off-current: 100 nA/um
Source density n_s: 4.2e+12 cm^-2
Density of states N: 2.089e+13 cm^-2/eV
Thermal energy kT: 0.02585 eV
Fermi level above source bottom: 0.2011 eV
Reduced Fermi level eta: 7.778
Flux unit J0: 0.1041 mA/um
F_1/2(eta): 16.66
F_-1/2(eta): 3.123
Bound J_max: 1.734 mA/um
Zero-temperature bound: 1.698 mA/um
Fermi velocity: 1.189e+08 cm/s
J_max/(q n_s): 2.576e+07 cm/s
Gate capacitance C: 2.878 uF/cm^2
Off-state barrier U_off: 0.3807 eV
Charge term q(n_s/2-n_off)/C: 0.1169 V
Exhaustion swing V*: 0.4976 V
Transconductance just below V*: 7.952 mS/um
Current at V*-0.10 V: 1.007 mA/um
Current at V*-0.05 V: 1.353 mA/um
Current at V*+0.05 V: 1.734 mA/um
Channel below source at V*+0.05 V: 0.1146 eV
Lower fold voltage: 0.4797 V
Fold width: 17.85 mV
Channel drop on other branch at V*: 0.0509 eV
n_s for 0.4 V swing: 2.913e+12; estimate 2.911e+12 cm^-2
n_s for 0.5 V swing: 4.232e+12; estimate 4.231e+12 cm^-2
n_s for 0.6 V swing: 5.552e+12; estimate 5.552e+12 cm^-2
Wave model gate length: 20 nm
Wave model edge length: 4 nm
Wave J/J_max, U=+0.1 eV: 0.3816
Wave J/J_max, U=+0.0 eV: 0.9828
Wave J/J_max, U=-0.1 eV: 0.9837
Wave J/J_max, U=-0.2 eV: 0.9830
Off-state wave/classical current: 1.152
Nonparabolic J/J_max (1/eV from subband bottom, rough): 0.8265
Second-subband density/n_s (parabolic, hard walls): 5.648e-06
Bulk L-valley offset (rough): 0.5 eV
L-valley mass (rough): 0.25 m0
L-valley spin-valley degeneracy: 8
L-valley density/n_s (rough, parabolic Gamma band): 0.009248
Drifting-source forward flux/J_max: 1.568
Floating-source flux/J_max (parabolic, no L valleys): 2.785
Source mobility (rough): 2000 cm2/Vs
Voltage drop if 20 nm source were diffusive: 25.76 mV
V* with gate control 0.85: 0.5648 V
Drain return flux/J_max at U=0: 5.711e-07
J_max at 400 K/J_max at 300 K: 1.016
Bulk gap (rough): 0.75 eV
Confined gap (rough): 0.9035 eV
Off-state channel valence edge minus drain Fermi level: -0.2239 eV
SiO2-equivalent field at V*: 0.9744 MV/cm
all good
```
